# Gate length for 100 mV/V drain coupling in a double-gate transistor: verification in Python

```python
"""Gate length for a chosen drain coupling in a symmetric double-gate channel.

Result under test: phi'' = (phi - phi_L)/lam^2, phi(0)=0, phi(L)=V_D gives
    c = d(phi_min)/dV_D at V_D -> 0 = 1/(2 cosh(L/(2 lam))),
    L = 2 lam arccosh(1/(2 c)).
lam: exponential decay length; L: gate length; phi_L = -A: long-channel
potential relative to the source; B = A + V_D. Lengths in nm, potentials in V.
The program also sizes effects left out of the single-mode model.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh, solve_banded
from scipy.optimize import brentq
from scipy.sparse import csr_matrix, diags, identity, kron
from scipy.sparse.linalg import spsolve
from scipy.special import expit

# Chosen inputs; material parameters are rough typical values.
lam, target = 5.0, 0.100
A, drain_bias = 0.5, 0.6
t_ox, k_ox, k_si = 1.5, 3.9, 11.7
temperature, gap = 300.0, 1.12
mass_transport, mass_confinement, mass_dos = 0.19, 0.92, 1.08
donors = 1e20                      # cm^-3
oxide_barrier, mass_oxide = 3.1, 0.4
kT = const.k * temperature / const.e
hbar2_over_m = const.hbar**2 / const.m_e / const.e * 1e18   # eV nm^2


def parabolic_minimum(values):
    """Minimum of the parabola through the lowest three grid points."""
    i = int(np.argmin(values))
    assert 0 < i < len(values) - 1
    left, mid, right = values[i - 1:i + 2]
    return mid - (right - left)**2 / (8 * (left + right - 2 * mid))


def numerical_minimum(length, v_drain, v_gate=0.0, cells=2000):
    """Finite-difference solution of the mode equation."""
    h = length / cells
    phi_long = -A + v_gate
    band = np.zeros((3, cells - 1))
    band[0, 1:] = band[2, :-1] = 1 / h**2
    band[1] = -2 / h**2 - 1 / lam**2
    rhs = np.full(cells - 1, -phi_long / lam**2)
    rhs[-1] -= v_drain / h**2
    inner = solve_banded((1, 1), band, rhs)
    return parabolic_minimum(np.r_[0.0, inner, v_drain])


def numerical_coupling(length, bias=0.0, step=0.01):
    return (numerical_minimum(length, bias + step)
            - numerical_minimum(length, bias - step)) / (2 * step)


# Main result: closed form against a root search on the numerical solution.
L = 2 * lam * np.arccosh(1 / (2 * target))
L_numerical = brentq(lambda s: numerical_coupling(s) - target, 12, 40)
assert abs(L - L_numerical) < 2e-3
L_long_gate = 2 * lam * np.log(1 / target)
slope = -target * np.tanh(L / (2 * lam)) / (2 * lam)
slope_numerical = (numerical_coupling(L + 0.1)
                   - numerical_coupling(L - 0.1)) / 0.2
assert abs(slope / slope_numerical - 1) < 2e-3

# Gate response and threshold shift at constant barrier.
gate_response = 1 - 1 / np.cosh(L / (2 * lam))
gate_numerical = (numerical_minimum(L, 0, 0.01)
                  - numerical_minimum(L, 0, -0.01)) / 0.02
assert abs(gate_response - gate_numerical) < 1e-4
threshold_shift = 1 / (2 * (np.cosh(L / (2 * lam)) - 1))
L_threshold = 2 * lam * np.arccosh(1 + 1 / (2 * target))


def constant_barrier_slope(length):
    reference = numerical_minimum(length, 0)
    gate = [brentq(lambda g: numerical_minimum(length, v, g) - reference,
                   -0.05, 0.05) for v in (-0.01, 0.01)]
    return (gate[0] - gate[1]) / 0.02


assert abs(constant_barrier_slope(L) - threshold_shift) < 3e-4
assert abs(constant_barrier_slope(L_threshold) - target) < 3e-4

# Finite drain bias.
ell, B = L / lam, A + drain_bias
assert B < A * np.cosh(ell)
root = np.sqrt(2 * A * B * np.cosh(ell) - A**2 - B**2)
f_min = root / np.sinh(ell)
coupling_bias = (A * np.cosh(ell) - B) / (np.sinh(ell) * root)
assert abs(f_min - A - numerical_minimum(L, drain_bias)) < 1e-5
assert abs(coupling_bias - numerical_coupling(L, drain_bias)) < 1e-4
f_zero = A / np.cosh(ell / 2)
assert abs(f_zero - A - numerical_minimum(L, 0)) < 1e-5
mean_coupling = (f_min - f_zero) / drain_bias
barrier_zero, barrier_bias = A - f_zero, A - f_min

# Film thickness for this decay length; check with a transverse eigenproblem.
half_film = lam * np.arctan(k_ox / k_si / np.tan(t_ox / lam))
film = 2 * half_film
n_film, n_ox = 40, 20
dy = np.r_[np.full(n_film, half_film / n_film), np.full(n_ox, t_ox / n_ox)]
kappa = np.r_[np.full(n_film, k_si), np.full(n_ox, k_ox)]
flux = kappa / dy
weight = 0.5 * kappa * dy
weight[1:] += 0.5 * (kappa * dy)[:-1]
stiff = np.diag(flux + np.r_[0, flux[:-1]])
stiff -= np.diag(flux[:-1], 1) + np.diag(flux[:-1], -1)
lam_numerical = 1 / np.sqrt(eigh(stiff, np.diag(weight),
                                 eigvals_only=True)[0])
assert abs(lam_numerical / lam - 1) < 1e-3

# Two-dimensional Laplace response to one volt on the drain.
nx = 200
dx = L / nx
second = diags([1, -2, 1], [-1, 0, 1], shape=(nx - 1, nx - 1)) / dx**2
matrix = (kron(second, diags(weight))
          - kron(identity(nx - 1), csr_matrix(stiff)))
y = np.r_[0, np.cumsum(dy)[:-1]]
end_profile = np.minimum(1, (half_film + t_ox - y) / t_ox)
source_term = np.zeros((nx - 1, len(y)))
source_term[-1] = -weight * end_profile / dx**2
response = spsolve(matrix.tocsc(), source_term.ravel()).reshape(nx - 1, -1)
coupling_2d = response[nx // 2 - 1, 0]
# Projection of the end potential on the lowest mode, normalised at centre.
ox_amp = np.cos(half_film / lam) / np.sin(t_ox / lam)
overlap = (k_si * quad(lambda s: np.cos(s / lam), 0, half_film)[0]
           + k_ox * quad(lambda s: ox_amp * np.sin(s / lam) * s / t_ox,
                         0, t_ox)[0])
norm = (k_si * quad(lambda s: np.cos(s / lam)**2, 0, half_film)[0]
        + k_ox * quad(lambda s: (ox_amp * np.sin(s / lam))**2, 0, t_ox)[0])
amplitude = overlap / norm
assert abs(coupling_2d / (amplitude * target) - 1) < 0.01
L_2d = 2 * lam * np.arccosh(amplitude / (2 * target))

# Nonlinear Poisson equation with doped ends and Fermi statistics.
u = np.linspace(0, 9, 1801)
eta_grid = np.linspace(-40, 20, 601)
fermi = 4 / np.sqrt(np.pi) * trapezoid(
    u**2 * expit(eta_grid[:, None] - u**2), u, axis=1)
log_fermi = CubicSpline(eta_grid, np.log(fermi))
dlog_fermi = log_fermi.derivative()
n_band = 2 * (mass_dos * const.m_e * const.k * temperature
              / (2 * np.pi * const.hbar**2))**1.5 * 1e-6
eta_source = brentq(lambda e: log_fermi(e) - np.log(donors / n_band), -10, 15)
charge_factor = const.e * 1e-12 / (k_si * const.epsilon_0)  # V/nm^2 per cm^-3


def screened_minimum(v_drain, cells):
    h = L / cells
    pad = int(round(6 / h))
    x = (np.arange(cells + 2 * pad + 1) - pad) * h
    gated = np.zeros(len(x))
    gated[pad:pad + cells + 1] = 1
    gated[[pad, pad + cells]] = 0.5
    quasi_fermi = np.where(x > L / 2, v_drain, 0.0)
    xc = np.clip(x, 0, L)
    phi = -A + (A * np.sinh((L - xc) / lam)
                + (A + v_drain) * np.sinh(xc / lam)) / np.sinh(ell)
    phi[0], phi[-1] = 0.0, v_drain
    for _ in range(300):
        eta = eta_source + (phi - quasi_fermi) / kT
        density = n_band * np.exp(log_fermi(eta))
        residual = ((phi[2:] - 2 * phi[1:-1] + phi[:-2]) / h**2
                    - (gated * (phi + A) / lam**2 + charge_factor
                       * (density - donors * (1 - gated)))[1:-1])
        band = np.zeros((3, len(x) - 2))
        band[0, 1:] = band[2, :-1] = 1 / h**2
        band[1] = -2 / h**2 - (gated / lam**2 + charge_factor * density
                               * dlog_fermi(eta) / kT)[1:-1]
        change = solve_banded((1, 1), band, -residual)
        phi[1:-1] += np.clip(change, -0.05, 0.05)
        if np.max(np.abs(change)) < 1e-10:
            return parabolic_minimum(phi)
    raise AssertionError("nonlinear Poisson iteration did not converge")


def screened_coupling(cells):
    return (screened_minimum(0.002, cells)
            - screened_minimum(-0.002, cells)) / 0.004


coupling_screened = screened_coupling(800)
assert abs(screened_coupling(400) / coupling_screened - 1) < 0.02
L_apparent = 2 * lam * np.arccosh(1 / (2 * coupling_screened))

# Source-drain tunnelling: current relative to the classical thermal current.
curvature = f_min / lam**2
quantum = np.sqrt(hbar2_over_m / mass_transport * curvature)


def current_ratio(x, barrier, top):
    below = np.linspace(0, top, 500)
    action = np.array([trapezoid(np.sqrt(
        2 * mass_transport / hbar2_over_m * np.maximum(barrier - e, 0)), x)
        for e in below])
    above = np.linspace(top, top + 25 * kT, 1500)
    low = trapezoid(expit(-2 * action) * np.exp((top - below) / kT), below)
    high = trapezoid(expit(2 * np.pi * (above - top) / quantum)
                     * np.exp((top - above) / kT), above)
    return (low + high) / kT


xp = np.linspace(-14, 14, 4001)
theta = np.pi * quantum / (2 * np.pi * kT)
parabola_ratio = current_ratio(
    xp, barrier_bias - curvature * xp**2 / 2, barrier_bias)
assert abs(parabola_ratio / (theta / np.sin(theta)) - 1) < 0.01
xb = np.linspace(0, L, 4001)
profile = A - (A * np.sinh((L - xb) / lam)
               + B * np.sinh(xb / lam)) / np.sinh(ell)
tunnel_ratio = current_ratio(xb, profile, barrier_bias)
assert tunnel_ratio > 1
crossover = quantum * const.e / (2 * np.pi * const.k)

# Remaining scales.
confinement = np.pi**2 * hbar2_over_m / (2 * mass_confinement * film**2)
field_drain = 10 * (B * np.cosh(ell) - A) / (lam * np.sinh(ell))
field_oxide = 10 * B / t_ox
gate_action = quad(lambda s: np.sqrt(
    2 * mass_oxide / hbar2_over_m * (oxide_barrier - B * s / t_ox)),
    0, t_ox)[0]
gate_transmission = np.exp(-2 * gate_action)
thermal_factor = np.exp(eta_source - barrier_bias / kT)
surface_top = A - f_min * np.cos(half_film / lam)
interband_margin = gap - surface_top - drain_bias
assert interband_margin > 0 and drain_bias < gap


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("decay length (input)", lam, "nm")
show("target coupling (input)", 1e3 * target, "mV/V")
show("long-channel barrier A (input)", A, "V")
show("operating drain bias (input)", drain_bias, "V")
show("temperature (input)", temperature, "K")
show("oxide thickness (input)", t_ox, "nm")
show("oxide permittivity (input)", k_ox, "")
show("silicon permittivity (input)", k_si, "")
show("required cosh(L/2lambda)", 1 / (2 * target), "")
show("L/2lambda", L / (2 * lam), "", 5)
show("GATE LENGTH, closed form", L, "nm", 5)
show("gate length, converted", 10 * L, "angstrom", 5)
show("gate length, numerical root", L_numerical, "nm", 5)
show("gate length, long-gate form", L_long_gate, "nm", 5)
show("coupling slope with length", 1e3 * slope, "mV/V per nm")
show("gate response at this length", gate_response, "V/V")
show("threshold shift at this length", 1e3 * threshold_shift, "mV/V")
show("length for 100 mV/V threshold shift", L_threshold, "nm", 5)
show("barrier at zero drain bias", barrier_zero, "eV")
show("barrier at operating bias", barrier_bias, "eV")
show("local coupling at operating bias", 1e3 * coupling_bias, "mV/V")
show("mean coupling, zero to operating bias", 1e3 * mean_coupling, "mV/V")
show("film thickness from mode condition", film, "nm")
show("decay length from eigenproblem", lam_numerical, "nm", 5)
show("2D lowest-mode amplitude", amplitude, "")
show("2D Laplace coupling", 1e3 * coupling_2d, "mV/V")
show("length restoring target with 2D amplitude", L_2d, "nm")
show("source/drain doping (input)", donors, "cm^-3")
show("density-of-states mass (input)", mass_dos, "m_e")
show("coupling with depletion and carriers", 1e3 * coupling_screened, "mV/V")
show("apparent single-mode length", L_apparent, "nm")
show("transport mass (input)", mass_transport, "m_e")
show("tunnelling-corrected/classical current", tunnel_ratio, "", 3)
show("equivalent barrier change", 1e3 * kT * np.log(tunnel_ratio), "meV", 2)
show("crossover temperature, parabolic barrier", crossover, "K", 2)
show("confinement mass (input)", mass_confinement, "m_e")
show("confinement energy, flat well", 1e3 * confinement, "meV", 2)
show("peak lateral field at drain", field_drain, "MV/cm", 3)
show("oxide field without drain depletion", field_oxide, "MV/cm", 3)
show("oxide barrier (input)", oxide_barrier, "eV")
show("oxide tunnelling mass (input)", mass_oxide, "m_e")
show("gate-oxide WKB transmission", gate_transmission, "", 2)
show("source thermal factor", thermal_factor, "", 2)
show("silicon gap (input)", gap, "eV")
show("interband margin at surface, undoped gap", interband_margin, "eV", 2)
print("done: every assertion held")
```

It prints:

```
decay length (input): 5 nm
target coupling (input): 100 mV/V
long-channel barrier A (input): 0.5 V
operating drain bias (input): 0.6 V
temperature (input): 300 K
oxide thickness (input): 1.5 nm
oxide permittivity (input): 3.9
silicon permittivity (input): 11.7
required cosh(L/2lambda): 5
L/2lambda: 2.2924
GATE LENGTH, closed form: 22.924 nm
gate length, converted: 229.24 angstrom
gate length, numerical root: 22.925 nm
gate length, long-gate form: 23.026 nm
coupling slope with length: -9.798 mV/V per nm
gate response at this length: 0.8 V/V
threshold shift at this length: 125 mV/V
length for 100 mV/V threshold shift: 24.779 nm
barrier at zero drain bias: 0.4 eV
barrier at operating bias: 0.3522 eV
local coupling at operating bias: 65.96 mV/V
mean coupling, zero to operating bias: 79.7 mV/V
film thickness from mode condition: 8.227 nm
decay length from eigenproblem: 5 nm
2D lowest-mode amplitude: 1.118
2D Laplace coupling: 111.8 mV/V
length restoring target with 2D amplitude: 24.06 nm
source/drain doping (input): 1e+20 cm^-3
density-of-states mass (input): 1.08 m_e
coupling with depletion and carriers: 93.47 mV/V
apparent single-mode length: 23.61 nm
transport mass (input): 0.19 m_e
tunnelling-corrected/classical current: 1.17
equivalent barrier change: 4.1 meV
crossover temperature, parabolic barrier: 90 K
confinement mass (input): 0.92 m_e
confinement energy, flat well: 6 meV
peak lateral field at drain: 2.18 MV/cm
oxide field without drain depletion: 7.33 MV/cm
oxide barrier (input): 3.1 eV
oxide tunnelling mass (input): 0.4 m_e
gate-oxide WKB transmission: 1.9e-07
source thermal factor: 1.4e-05
silicon gap (input): 1.12 eV
interband margin at surface, undoped gap: 0.12 eV
done: every assertion held
```
